# A rate bound from a silent simulation of one state: a numerical check

```python
"""
Result under test: if no escape is seen during a residence time t, and escape
is Poisson with total rate k, the one-sided upper confidence bound on k is
    k_U = -ln(alpha) / t,    alpha = 0.05 for 95 percent confidence.
For t = 300 ns this is about 1e7 per second.
Symbols: theta = thermal energy, nu = attempt frequency, E = barrier,
k1 < k2 = decay rates of a state made of two substates A and B.
The AlN growth conditions are rough typical values; nu is a round model value.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfinv

alpha = 0.05
t = 300e-9
log_term = -np.log(alpha)
k_upper = log_term / t


# Silence built from many short intervals, without using the exponential law.
def log_silence(rate, duration, intervals=10**7):
    return intervals * np.log1p(-rate * duration / intervals)


k_root = brentq(lambda k: log_silence(k, t) - np.log(alpha), 1e5, 1e9)
assert abs(k_root / k_upper - 1) < 1e-6
assert abs(k_upper / 1e7 - 1) < 0.01


# Stochastic runs with two independent escape clocks (30 and 70 percent).
def simulate(true_rate, runs=20000, steps=2000, seed=7):
    rng = np.random.default_rng(seed)
    dt = t / steps
    alive = np.ones(runs, dtype=bool)
    ever_wrong = np.zeros(runs, dtype=bool)
    for step in range(1, steps + 1):
        alive &= rng.random(runs) > 0.3 * true_rate * dt
        alive &= rng.random(runs) > 0.7 * true_rate * dt
        if log_term / (step * dt) < true_rate * (1 - 1e-9):
            ever_wrong |= alive
    return alive.mean(), ever_wrong.mean()


silent_at_bound, _ = simulate(k_upper)
silent_at_double, ever_wrong_double = simulate(2 * k_upper, seed=11)
four_sigma = 4 * np.sqrt(alpha * (1 - alpha) / 20000)
assert abs(silent_at_bound - alpha) < four_sigma
assert abs(ever_wrong_double - alpha) < four_sigma
sigma_double = np.sqrt(alpha**2 * (1 - alpha**2) / 20000)
assert abs(silent_at_double - alpha**2) < 4 * sigma_double


# Bayesian bounds by quadrature of the posterior in x = k t.
def flat_mass(x):
    return quad(lambda y: np.exp(-y), 0, x)[0] / quad(
        lambda y: np.exp(-y), 0, np.inf)[0]


def half_power_mass(x):
    # x = s**2 removes the integrable singularity of the prior x**(-1/2)
    return quad(lambda s: np.exp(-s*s), 0, np.sqrt(x))[0] / quad(
        lambda s: np.exp(-s*s), 0, np.inf)[0]


k_flat = brentq(lambda x: flat_mass(x) - 1 + alpha, 0.1, 20) / t
k_half = brentq(lambda x: half_power_mass(x) - 1 + alpha, 0.1, 20) / t
assert abs(k_flat / k_upper - 1) < 1e-7
assert abs(k_half * t / erfinv(1 - alpha)**2 - 1) < 1e-7

# Memory: A and B exchange at rate g, exit at rate q from B only.
g = 1e8
start_A = np.array([1.0, 0.0])
start_B = np.array([0.0, 1.0])


def generator(q):
    return np.array([[-g, g], [g, -g - q]])


def survival(q, start, duration):
    return (start @ expm(generator(q) * duration)).sum()


def memory_bound(start, replicas):
    def mismatch(log_q):
        s = survival(10**log_q, start, t / replicas)
        return replicas * np.log(s) - np.log(alpha)
    q = 10**brentq(mismatch, 5, 8.5)
    k2, k1 = -np.linalg.eigvalsh(generator(q))
    numerator = k2 if start[0] == 1 else k2 - q
    amplitude = numerator / (k2 - k1)
    predicted = (log_term + replicas * np.log(amplitude)) / t
    assert abs(predicted / k1 - 1) < 2e-3  # dead fast term is neglected
    return k1, k2, q


bound_A1, fast_rate, q_A1 = memory_bound(start_A, 1)
bound_A10, _, _ = memory_bound(start_A, 10)
bound_B1, _, _ = memory_bound(start_B, 1)
bound_B10, _, _ = memory_bound(start_B, 10)
assert bound_A10 > bound_A1 > k_upper > bound_B1 > bound_B10
values, vectors = np.linalg.eigh(generator(q_A1))
quasi_stationary = vectors[:, -1] / vectors[:, -1].sum()
for duration in (t / 100, t / 10, t):
    s = survival(q_A1, quasi_stationary, duration)
    assert abs(s / np.exp(values[-1] * duration) - 1) < 1e-8

# Escapes that return between two checks of the state.
check = 1e-12
return_rate = 1e11


def log_unseen(k):
    two_state = np.array([[-k, k], [return_rate, -return_rate]])
    return (t / check) * np.log(expm(two_state * check)[0, 0])


k_missed = brentq(lambda k: log_unseen(k) - np.log(alpha), 1e6, 1e8)
seen = (1 - np.exp(-return_rate * check)) / (return_rate * check)
assert abs(k_missed * seen / k_upper - 1) < 5e-4

# Barrier implied by the rate bound, at rough AlN growth conditions.
temperature = 1400.0
kB = const.k / const.e
theta = kB * temperature
nu = 1e13
E_min = theta * np.log(nu * t / log_term)
E_root = brentq(lambda E: log_silence(nu * np.exp(-E / theta), t)
                - np.log(alpha), 1.0, 4.0)
assert abs(E_root - E_min) < 1e-6
# One-way thermal flux over the top of a harmonic well, by quadrature.
b = E_min / theta
well = quad(lambda x: np.exp(-x*x / 2), -12, np.sqrt(2 * b))[0]
flux_rate = 2 * np.pi * nu / np.sqrt(2 * np.pi) * np.exp(-b) / well
assert abs(flux_rate / k_upper - 1) < 1e-5

# Comparison with the time in which one bilayer grows.
growth_nm_per_hour = 1000.0
bilayer_nm = 0.25
layer_time = bilayer_nm / (growth_nm_per_hour / 3600)
events_per_layer = k_upper * layer_time
needed_time = log_term * layer_time
E_layer = theta * np.log(nu * layer_time)
assert abs(log_silence(1 / layer_time, needed_time) + log_term) < 1e-5
assert events_per_layer > 1e6 and E_layer > E_min

# Other neglected effects.
prefactor_shift = theta * np.log(10)
barrier_error_factor = np.exp(0.1 / theta)
hot = temperature + 50
hot_factor = np.exp(E_min / kB * (1 / temperature - 1 / hot))
u = const.h * nu / const.e / theta
kappa = quad(lambda x: np.exp(-x) / (1 + np.exp(-2*np.pi*x / u)),
             -5, 40, points=[-1, 0, 1, 5], limit=200)[0]
assert abs(kappa - (u / 2) / np.sin(u / 2)) < 1e-7
assert abs(kappa - 1 - u*u / 24) < 1e-4


def percent(rate):
    return 100 * (rate / k_upper - 1)


print(f"residence time: {t*1e9:.0f} ns")
print(f"allowed error probability alpha: {alpha:.2f}")
print(f"-ln(alpha): {log_term:.4f}")
print(f"95 percent upper bound on rate: {k_upper:.4e} 1/s")
print(f"bound from interval product: {k_root:.4e} 1/s")
print(f"99 percent upper bound on rate: {-np.log(0.01)/t:.4e} 1/s")
print("stochastic runs per true rate: 20000")
print(f"silent fraction, rate = bound: {silent_at_bound:.4f}")
print(f"silent fraction, rate = 2 x bound: {silent_at_double:.4f}")
print(f"running claim ever wrong, 2 x bound: {ever_wrong_double:.4f}")
print(f"Bayes bound, flat prior: {k_flat:.4e} 1/s")
print(f"Bayes bound, prior k^(-1/2): {k_half:.4e} 1/s")
print(f"substate exchange rate g: {g:.1e} 1/s")
print(f"fast decay rate k2 (start A, one run): {fast_rate:.3e} 1/s")
print(f"exit rate q (start A, one run): {q_A1:.3e} 1/s")
print(f"bound shift, start A, 1 run: {percent(bound_A1):.2f} percent")
print(f"bound shift, start A, 10 runs: {percent(bound_A10):.2f} percent")
print(f"bound shift, start B, 1 run: {percent(bound_B1):.2f} percent")
print(f"bound shift, start B, 10 runs: {percent(bound_B10):.2f} percent")
print(f"interval between state checks: {check*1e9:.3f} ns")
print(f"return rate after escape: {return_rate:.1e} 1/s")
print(f"probability that an escape is seen: {seen:.4f}")
print(f"bound shift, missed returns: {percent(k_missed):.2f} percent")
print(f"rough AlN growth temperature: {temperature:.0f} K")
print(f"thermal energy: {theta:.4f} eV")
print(f"model attempt frequency: {nu:.1e} 1/s")
print(f"lower bound on barrier: {E_min:.3f} eV")
print(f"rough AlN growth speed: {growth_nm_per_hour:.0f} nm/h")
print(f"rough AlN bilayer height: {bilayer_nm:.2f} nm")
print(f"time to grow one bilayer: {layer_time:.3f} s")
print(f"events per bilayer at the bound: {events_per_layer:.3e}")
print(f"residence to bound 1 event/bilayer: {needed_time:.3f} s")
print(f"barrier for 1 event/bilayer: {E_layer:.3f} eV")
print(f"barrier-bound shift, 10 x prefactor: {prefactor_shift:.3f} eV")
print(f"rate factor, 0.1 eV barrier error: {barrier_error_factor:.3f}")
print(f"rate factor, growth 50 K hotter: {hot_factor:.3f}")
print(f"h nu / thermal energy: {u:.4f}")
print(f"tunnelling factor, parabolic barrier: {kappa:.5f}")
print("done: every assertion held")
```

It prints:

```
residence time: 300 ns
allowed error probability alpha: 0.05
-ln(alpha): 2.9957
95 percent upper bound on rate: 9.9858e+06 1/s
bound from interval product: 9.9858e+06 1/s
99 percent upper bound on rate: 1.5351e+07 1/s
stochastic runs per true rate: 20000
silent fraction, rate = bound: 0.0495
silent fraction, rate = 2 x bound: 0.0029
running claim ever wrong, 2 x bound: 0.0505
Bayes bound, flat prior: 9.9858e+06 1/s
Bayes bound, prior k^(-1/2): 6.4024e+06 1/s
substate exchange rate g: 1.0e+08 1/s
fast decay rate k2 (start A, one run): 2.113e+08 1/s
exit rate q (start A, one run): 2.145e+07 1/s
bound shift, start A, 1 run: 1.64 percent
bound shift, start A, 10 runs: 19.09 percent
bound shift, start B, 1 run: -1.85 percent
bound shift, start B, 10 runs: -15.62 percent
interval between state checks: 0.001 ns
return rate after escape: 1.0e+11 1/s
probability that an escape is seen: 0.9516
bound shift, missed returns: 5.08 percent
rough AlN growth temperature: 1400 K
thermal energy: 0.1206 eV
model attempt frequency: 1.0e+13 1/s
lower bound on barrier: 1.667 eV
rough AlN growth speed: 1000 nm/h
rough AlN bilayer height: 0.25 nm
time to grow one bilayer: 0.900 s
events per bilayer at the bound: 8.987e+06
residence to bound 1 event/bilayer: 2.696 s
barrier for 1 event/bilayer: 3.599 eV
barrier-bound shift, 10 x prefactor: 0.278 eV
rate factor, 0.1 eV barrier error: 2.291
rate factor, growth 50 K hotter: 1.610
h nu / thermal energy: 0.3428
tunnelling factor, parabolic barrier: 1.00491
done: every assertion held
```
